# Permittivity, band gap and midgap tunnelling at fixed equivalent oxide thickness, part 1

(Sections cited here and not found follow in the second part.)

## First half: the midgap exponent

**The problem.** A gate insulator must give a prescribed capacitance per area and let as little current through as possible. A higher permittivity allows a thicker film at the same capacitance, but insulators of higher permittivity tend to have smaller band gaps, and a smaller gap makes a given thickness easier to tunnel through. The task is to find how these two tendencies balance in a definite model, and where the balance stops describing leakage.

The film fills $0<x<d$ between two contacts. Its conduction and valence bands are mirror images of each other and are described by

$$
H=\hbar v k\,\sigma_x+\frac{E_g}{2}\,\sigma_z .
$$

Here $k$ is the wave number along the film normal, $E_g$ is the gap, and $\sigma_x,\sigma_y,\sigma_z$ are the Pauli matrices acting on the amplitudes of the two band-edge states. Energy $E$ is measured from midgap. The velocity operator is $\hbar^{-1}\partial H/\partial k=v\sigma_x$. In the basis of the band-edge states its diagonal elements vanish and its off-diagonal element is $v$, which is why $v$ is called the interband velocity. The assumption that defines the comparison is that $v$ is the same in all the materials compared.

The relative permittivity of the film is $\varepsilon$. Its equivalent oxide thickness $t_{\rm eq}$ is the thickness of an SiO2 layer, of relative permittivity $\varepsilon_{\rm ox}=3.9$, with the same capacitance per area. In this half the bias is vanishingly small, the electron moves along the normal, and its energy is at midgap unless another energy is stated.

### (a) Find the two bands and the mass at the band edge. What does fixed $v$ imply for the mass?

**Solution.** The Pauli matrices satisfy $\sigma_x^2=\sigma_z^2=1$ and $\sigma_x\sigma_z+\sigma_z\sigma_x=0$. When $H$ is squared, the cross terms therefore cancel:

$$
H^2=(\hbar vk)^2+\frac{\hbar vkE_g}{2}(\sigma_x\sigma_z+\sigma_z\sigma_x)+\frac{E_g^2}{4}
=(\hbar vk)^2+\frac{E_g^2}{4}.
$$

Every eigenvalue satisfies $E^2=(\hbar vk)^2+(E_g/2)^2$. Since $H$ has zero trace, its two eigenvalues are opposite:

$$
E_\pm(k)=\pm\sqrt{\left(\frac{E_g}{2}\right)^2+(\hbar vk)^2}.
$$

For small $k$ the square root is expanded with $\sqrt{1+z}\approx1+z/2$, where $z=4(\hbar vk)^2/E_g^2$:

$$
E_+\approx\frac{E_g}{2}\left[1+\frac{2(\hbar vk)^2}{E_g^2}\right]
=\frac{E_g}{2}+\frac{(\hbar vk)^2}{E_g}.
$$

Comparison with $E_g/2+\hbar^2k^2/(2m)$ gives $1/(2m)=v^2/E_g$, so

$$
m=\frac{E_g}{2v^2}.
$$

With $v$ fixed, the band-edge mass is proportional to the gap. A narrow-gap material has light carriers because its two band edges lie close together and mix strongly as $k$ grows.

### (b) Find the decay constant inside the gap. At which energy is the film most opaque?

**Solution.** For $|E|<E_g/2$ the band equation has no real solution for $k$. It has imaginary ones. With $k=i\kappa$ and $\kappa>0$, the factor $e^{ikx}$ becomes $e^{-\kappa x}$, and $(\hbar vk)^2$ becomes $-(\hbar v\kappa)^2$. Therefore

$$
E^2=\left(\frac{E_g}{2}\right)^2-(\hbar v\kappa)^2,
\qquad
\kappa(E)=\frac{1}{\hbar v}\sqrt{\left(\frac{E_g}{2}\right)^2-E^2}.
$$

The choice $k=-i\kappa$ gives the solution that grows with $x$. The decay constant vanishes at both band edges and is largest at $E=0$:

$$
\kappa_0=\frac{E_g}{2\hbar v}.
$$

It is useful to see how this differs from a single parabolic band. Let $\phi=E_g/2-E$ be the distance of the electron below the conduction edge. Then

$$
\left(\frac{E_g}{2}\right)^2-E^2
=\left(\frac{E_g}{2}-E\right)\left(\frac{E_g}{2}+E\right)
=\phi(E_g-\phi).
$$

From (a), $2m/\hbar^2=E_g/(\hbar v)^2$. Substitution gives

$$
\kappa^2=\frac{E_g\phi}{(\hbar v)^2}\left(1-\frac{\phi}{E_g}\right)
=\frac{2m\phi}{\hbar^2}\left(1-\frac{\phi}{E_g}\right).
$$

The first factor is the parabolic result. The second is the influence of the valence band. At midgap $\phi=E_g/2$, so the second factor is $1/2$: extending the parabolic band to midgap with the same mass would overestimate $\kappa_0$ by $\sqrt2$. Both bands must be kept here.

### (c) Find the midgap exponent at fixed equivalent thickness. Which materials share the same exponent?

**Solution.** Equal capacitance per area means

$$
\frac{\varepsilon_0\varepsilon}{d}=\frac{\varepsilon_0\varepsilon_{\rm ox}}{t_{\rm eq}},
\qquad\text{so}\qquad
d=t_{\rm eq}\frac{\varepsilon}{\varepsilon_{\rm ox}}.
$$

The amplitude of the decaying wave falls by $e^{-\kappa_0d}$ across the film. The transmission $T$ is a ratio of fluxes and contains the square of the amplitude. Its exponential factor is thus $e^{-S}$ with $S=2\kappa_0d$. Inserting $\kappa_0$ and then $d$,

$$
S=\frac{E_gd}{\hbar v}
=\frac{t_{\rm eq}}{\varepsilon_{\rm ox}\hbar v}\,\varepsilon E_g .
$$

At fixed $t_{\rm eq}$ and $v$, the exponent is proportional to the product of permittivity and gap. Materials on a curve $\varepsilon=C/E_g$, with one constant $C$, have the same $S$. If the gap is halved along such a curve, the decay constant is halved and the permitted thickness is doubled.

The relation must be inverse proportionality. Suppose instead that a family of materials follows $\varepsilon\propto E_g^{-p}$. Then $S\propto E_g^{1-p}$. For $p<1$ the wider gap gives the larger exponent, and for $p>1$ the narrower gap does. A mere tendency of permittivity to fall with increasing gap is not enough to make the materials equivalent.

### (d) Does the equivalence include the factor in front of $e^{-S}$? Find the midgap transmission for gapless contacts with the same $v$.

**Solution.** In position space $k$ becomes $-i\,d/dx$. At energy $E$ the two-component wave function $\psi$ obeys

$$
-i\hbar v\,\sigma_x\frac{d\psi}{dx}=\left(E-\frac{E_g}{2}\sigma_z\right)\psi .
$$

Multiply from the left by $i\sigma_x/(\hbar v)$. On the left side, $(i\sigma_x)(-i\sigma_x)=1$. On the right side, $\sigma_x\sigma_z=-i\sigma_y$, so $i\sigma_x\sigma_z=\sigma_y$. Hence

$$
\frac{d\psi}{dx}=\left(\frac{iE}{\hbar v}\sigma_x-\kappa_0\sigma_y\right)\psi .
$$

At midgap the first term vanishes. The remaining matrix is constant, and the equation integrates to

$$
\psi(d)=M\psi(0),\qquad
M=e^{-\kappa_0d\,\sigma_y}
=\cosh\frac S2-\sigma_y\sinh\frac S2 .
$$

The last form uses $\sigma_y^2=1$ and $\kappa_0d=S/2$. The film enters through $S$ alone. The wave equation is of first order, so $\psi$ is continuous at an interface. If the contacts are described by fixed matrices $L$ and $R$, the whole structure has the transfer matrix $RML$. Two films with the same $S$ then have the same $T$, including the factor in front of the exponential. This requires identical contacts, with the same alignment to the film's midgap.

The argument is special to midgap. At $E\ne0$ the term with $\sigma_x$ remains, and the ratio $E/E_g$ enters separately.

Now take gapless contacts, $H=\hbar vk\sigma_x$. Their travelling states are $\chi_\pm=(1,\pm1)^{\rm T}/\sqrt2$, with $\sigma_x\chi_\pm=\pm\chi_\pm$ and velocities $\pm v$. At $E=0$ they carry no position-dependent phase. An electron arriving from the left gives

$$
\psi(0)=\chi_++r\chi_-,\qquad \psi(d)=t\chi_+ .
$$

The inverse of $M$ has the opposite sign of $\sigma_y$, and direct multiplication gives $\sigma_y\chi_+=-i\chi_-$. Therefore

$$
\chi_++r\chi_-=M^{-1}t\chi_+
=t\left(\cosh\frac S2\,\chi_+-i\sinh\frac S2\,\chi_-\right).
$$

Equating the coefficients of $\chi_+$ gives $t=1/\cosh(S/2)$, and those of $\chi_-$ give $r=-i\tanh(S/2)$. All travelling states have the same speed, so

$$
T=|t|^2=\frac{1}{\cosh^2(S/2)},\qquad |r|^2+|t|^2=1 .
$$

For $S\gg1$, $\cosh(S/2)\approx e^{S/2}/2$ and $T\approx4e^{-S}$. For $S\to0$, through vanishing thickness or vanishing gap, $T\to1$.

### (e) Evaluate three model films with $\varepsilon E_g=120$ eV and compare them with SiO2. What happens if the mass is held fixed instead of $v$?

**Solution.** Take $t_{\rm eq}=1$ nm and $v=1.3\times10^6$ m/s, for which $\hbar v=0.8557$ eV nm. Film A has $\varepsilon=20$ and $E_g=6$ eV, film B has 24 and 5 eV, and film C has 40 and 3 eV. The reference SiO2 has $\varepsilon=3.9$ and a gap of roughly 9 eV. For film A,

$$
d=\frac{20}{3.9}\times1\ {\rm nm}=5.13\ {\rm nm},\qquad
\kappa_0=\frac{6}{2(0.8557)}\ {\rm nm^{-1}}=3.51\ {\rm nm^{-1}},
$$

$$
S=\frac{120}{3.9\times0.8557}=35.96 .
$$

The others follow in the same way:

| Film | $d$ (nm) | $m/m_0$ | $\kappa_0$ (nm$^{-1}$) | $S$ |
|---|---:|---:|---:|---:|
| A | 5.13 | 0.312 | 3.51 | 35.96 |
| B | 6.15 | 0.260 | 2.92 | 35.96 |
| C | 10.26 | 0.156 | 1.75 | 35.96 |
| SiO2 | 1.00 | 0.468 | 5.26 | 10.52 |

Here $m_0$ is the free-electron mass. With gapless contacts the three model films have $T=9.7\times10^{-16}$, and SiO2 has $T=1.1\times10^{-4}$. All four have the same capacitance, 3.45 µF/cm². The model films are more opaque than SiO2, although their gaps are smaller, because $\varepsilon E_g$ is 120 eV against 35.1 eV.

A separate calculation tests the transmission without using a decay constant. It solves a chain with site spacing $a$, hopping energy $h$ and site energies alternating between $+E_g/2$ and $-E_g/2$. The alternation couples the waves $k$ and $k+\pi/a$, whose hopping energies are $2h\cos ka$ and $-2h\cos ka$. The chain bands therefore obey

$$
E^2=(2h\cos ka)^2+\left(\frac{E_g}{2}\right)^2 .
$$

Near $ka=\pi/2$, put $k=\pi/(2a)+q$. Then $\cos ka\approx-qa$, and the choice $h=\hbar v/(2a)$ reproduces the bands of (a). With 4000 sites in each film and uniform chains as contacts, recursion from site to site gives $\ln T=-34.573$ for A, B and C. The formula gives $\ln4-35.96=-34.57$. For SiO2 the chain gives $-9.132$, and the formula $\ln4-10.52=-9.13$.

The claim about contacts was tested by inserting a reflecting layer on each side of the film. Each layer was 0.5 nm thick, had a half gap of 2 eV, and had its midgap 3 eV below the electron energy. The results were $\ln T=-36.731$, $-36.733$ and $-36.734$ for A, B and C. The contacts change the transmission, but they change it almost equally. The small spread comes from rounding the layers to whole numbers of sites, which makes them 0.500, 0.498 and 0.497 nm thick.

Suppose now that the band-edge mass, rather than $v$, is common to the materials. Then $v=\sqrt{E_g/(2m)}$, and

$$
S=\frac{E_gd}{\hbar}\sqrt{\frac{2m}{E_g}}
=\frac{d}{\hbar}\sqrt{2mE_g}
\propto\varepsilon\sqrt{E_g}.
$$

With film A's mass for all three, the exponents become 35.96, 39.39 and 50.85. On the curve $\varepsilon E_g=$ constant, $S$ now grows as $E_g^{-1/2}$, and the ratio of C to A is $\sqrt{6/3}=1.41$. The equivalence thus rests on the mass falling in proportion to the gap.

## Second half: what equal exponents leave out

**Symbols and results carried over.** The film has gap $E_g$, permittivity $\varepsilon$ and thickness $d=t_{\rm eq}\varepsilon/\varepsilon_{\rm ox}$. Energy $E$ is measured from midgap, and

$$
\kappa(E)=\frac{\sqrt{(E_g/2)^2-E^2}}{\hbar v},\qquad
\kappa_0=\frac{E_g}{2\hbar v},\qquad
S=2\kappa_0d=\frac{t_{\rm eq}\varepsilon E_g}{\varepsilon_{\rm ox}\hbar v}.
$$

The midgap transfer matrix is $e^{-(S/2)\sigma_y}$. Films A, B and C have gaps of 6, 5 and 3 eV, thicknesses of 5.13, 6.15 and 10.26 nm, and the common exponent $S=35.96$. In the numbers, $t_{\rm eq}=1$ nm and $\hbar v=0.8557$ eV nm. The symbol $S$ keeps its midgap, zero-bias meaning below.

### (f) How do an energy away from midgap and a finite film voltage change the exponent?

**Solution.** First let the electron have the constant energy $E=\delta$, with no field in the film. The exponent is

$$
2\kappa(\delta)d
=\frac{2d}{\hbar v}\frac{E_g}{2}\sqrt{1-\left(\frac{2\delta}{E_g}\right)^2}
=S\sqrt{1-\left(\frac{2\delta}{E_g}\right)^2}.
$$

At given $\delta$, the factor multiplying $S$ depends on the gap alone, not on the product $\varepsilon E_g$. For $\delta=1$ eV the exponents of A, B and C are

$$
35.96\sqrt{1-\tfrac19}=33.90,\qquad 32.96,\qquad 26.80 .
$$

The factor $e^{-2\kappa d}$ is now larger for C than for A by $e^{7.10}\approx1200$. The same misalignment brings an electron relatively closer to a band edge in the narrower gap. This is a comparison at equal $\delta$; a different rule for aligning the bands would give different numbers.

Next let the film carry a voltage $V$, with the electron at midgap on the source side. The local midgap energy falls linearly by $eV$ across the film. Relative to it, the electron energy rises as $u=eVx/d$. If the field changes $\kappa$ slowly over a decay length, the semiclassical exponent is the integral of the local decay constant:

$$
S_V=2\int_0^d\kappa\,dx
=\frac{2d}{eV\hbar v}\int_0^{eV}
\sqrt{\left(\frac{E_g}{2}\right)^2-u^2}\,du .
$$

The second form uses $dx=d\,du/(eV)$. Put $u=(E_g/2)y$ and $s=2eV/E_g$. The root and $du$ each supply a factor $E_g/2$, so

$$
S_V=\frac{E_g^2d}{2eV\hbar v}\int_0^s\sqrt{1-y^2}\,dy
=\frac Ss\int_0^s\sqrt{1-y^2}\,dy .
$$

The integral is $\frac12[s\sqrt{1-s^2}+\arcsin s]$, as differentiation confirms. Hence

$$
S_V=\frac S2\left[\sqrt{1-s^2}+\frac{\arcsin s}{s}\right].
$$

This holds for $s\le1$, when the electron stays in the gap throughout the film. For small $s$, $\sqrt{1-s^2}\approx1-s^2/2$ and $\arcsin(s)/s\approx1+s^2/6$. Thus

$$
S_V\approx S\left(1-\frac{s^2}{6}\right)
=S\left[1-\frac23\left(\frac{eV}{E_g}\right)^2\right].
$$

At $V=0.5$ V the full formula changes $S$ by $-0.17$, $-0.24$ and $-0.68$ for A, B and C. This bias separates the films much less than the 1 eV misalignment does.

Both formulas were tested on the chain of part (e). For each film, $\ln T$ was found at thicknesses $d$ and $2d$. Subtracting the two removes a contact factor common to both. The differences agreed with the exponents above to within 0.02 for the misalignment and 0.05 for the voltage.

At fixed $t_{\rm eq}$ and $v$, films with the same $\varepsilon E_g$ have the same midgap exponent $S$, but an energy away from midgap or a finite film voltage separates them. It remains to include motion parallel to the film, thermal emission and several smaller corrections, and to ask what may be concluded for a real gate stack.
